**Counterpoise-corrected binding of NH3 to singlet SiH2**

The program computes the binding energy as an interaction energy in the full basis of the complex plus the deformation energies of SiH2 and NH3 in their own bases. A ghost fragment keeps its basis functions but has no nuclei or electrons, and BSSE is the energy a deformed fragment gains from its partner's ghost functions. The program asserts that a separately written Hartree-Fock and MP2 calculation reproduces the energy of NH3 with ghost SiH2, and that the Hartree-Fock BSSE is not negative. It also asserts that the interaction at large separation agrees within 10 % with the Coulomb energy of the free charge densities, and that an analytic gradient confirms three elements of the contact stiffness matrix. Explicit level sums are compared with the partition functions. At MP2/def2-TZVP the corrected binding is −1.242 eV, against −1.338 eV without correction. From 6-31G* to def2-TZVP the corrected value moves by −0.088 eV and the uncorrected one by +0.084 eV. The output also sizes correlation beyond MP2 (0.10 eV weaker binding, from uncorrected energies in 6-31G*) and gives a free energy of binding that changes sign near 560 K at 1 Torr.

## Numerical verification

```python
"""Counterpoise-corrected binding of NH3 (fragment B) to singlet SiH2 (A).

Result under test:
  binding = [E(AB) - E(A with ghost B) - E(B with ghost A)]   complex geometry
          + [E(A deformed) - E(A relaxed)] + [same for B]     own basis sets
Negative binding means a bound complex. A ghost keeps its basis functions but
has no nucleus and no electrons. Internal units: hartree and bohr.
Geometries: RHF/6-31G*. Energies: RHF and frozen-core MP2.
"""
import os
for name in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[name] = "1"
import functools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import minimize, brentq
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, mp, cc, lib

lib.num_threads(1)
print = functools.partial(print, flush=True)
EV = sc.physical_constants["Hartree energy in eV"][0]
HARTREE_J = sc.physical_constants["Hartree energy"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
ANG = BOHR_M * 1e10
AMU = sc.atomic_mass
GEOM_BASIS = "6-31g*"
SYM_A, SYM_B = ["Si", "H", "H"], ["N", "H", "H", "H"]
SYM_AB = SYM_A + SYM_B
ATOMS_A, ATOMS_B = (0, 1, 2), (3, 4, 5, 6)
deg = np.pi / 180


# ---------- geometries ----------
def polar(center, r, theta, phi):
    return np.asarray(center) + r * np.array(
        [np.sin(theta) * np.cos(phi), np.sin(theta) * np.sin(phi), np.cos(theta)])


def complex_xyz(q):
    dist, r_si, t_si, p_si, r1, t1, r2, t2, p2 = q
    si, n = np.zeros(3), np.array([0.0, 0.0, dist])
    return np.array([si, polar(si, r_si, t_si, p_si), polar(si, r_si, t_si, -p_si),
                     n, polar(n, r1, t1, 0.0), polar(n, r2, t2, p2),
                     polar(n, r2, t2, -p2)])


def silylene_xyz(q):
    r, half = q
    return np.array([np.zeros(3), polar(np.zeros(3), r, np.pi / 2, half),
                     polar(np.zeros(3), r, np.pi / 2, -half)])


def ammonia_xyz(q):
    r, theta = q
    return np.array([np.zeros(3)] + [polar(np.zeros(3), r, theta, k * 2 * np.pi / 3)
                                     for k in range(3)])


def molecule(symbols, xyz, basis, ghosts=(), spin=0):
    atoms = [(("ghost-" + s) if i in ghosts else s, tuple(r))
             for i, (s, r) in enumerate(zip(symbols, xyz))]
    return gto.M(atom=atoms, basis=basis, unit="Bohr", spin=spin, verbose=0)


def run_rhf(mol, eri=None, dm=None):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    if eri is not None:
        mf._eri = eri
    mf.kernel(dm0=dm)
    assert mf.converged
    return mf


def relax(symbols, builder, start, stiffness):
    """BFGS in internal coordinates scaled by a rough diagonal stiffness."""
    scale, memory = np.sqrt(np.array(stiffness)), {"dm": None}

    def energy_and_slope(x):
        q = x / scale
        mf = run_rhf(molecule(symbols, builder(q), GEOM_BASIS), dm=memory["dm"])
        memory["dm"] = mf.make_rdm1()
        grad = mf.nuc_grad_method().kernel()
        step = 1e-4
        slope = [np.sum(grad * (builder(q + step * e) - builder(q - step * e)))
                 / (2 * step) for e in np.eye(len(q))]
        return mf.e_tot, np.array(slope) / scale

    best = minimize(energy_and_slope, np.array(start) * scale, jac=True,
                    method="BFGS", options={"gtol": 2e-4, "maxiter": 25})
    return builder(best.x / scale)


def angle_at(xyz, i, center, j):
    u, v = xyz[i] - xyz[center], xyz[j] - xyz[center]
    return np.arccos(u @ v / np.linalg.norm(u) / np.linalg.norm(v)) / deg


# starting values lie close to the minima, so that few gradients are needed
xyz_a = relax(SYM_A, silylene_xyz, [1.5086 / ANG, 46.65 * deg], [0.35, 0.60])
xyz_b = relax(SYM_B, ammonia_xyz, [1.0026 / ANG, 68.34 * deg], [1.50, 0.50])
xyz_ab = relax(SYM_AB, complex_xyz,
               [2.0919 / ANG, 1.5137 / ANG, 88.63 * deg, 47.54 * deg, 1.0042 / ANG,
                67.60 * deg, 1.0046 / ANG, 69.88 * deg, 120.76 * deg],
               [0.10, 0.35, 0.20, 0.60, 0.50, 0.15, 1.00, 0.30, 0.50])
r_free = np.linalg.norm(xyz_a[1])
nh_mean = np.mean(np.linalg.norm(xyz_ab[4:] - xyz_ab[3], axis=1))
hnh_mean = np.mean([angle_at(xyz_ab, i, 3, j) for i, j in ((4, 5), (4, 6), (5, 6))])
print(f"1 hartree = {EV:.5f} eV")
print("Complex, RHF/6-31G*: x, y, z in angstrom")
for s, r in zip(SYM_AB, xyz_ab * ANG):
    print(f"  {s:2s} {r[0]:9.4f} {r[1]:9.4f} {r[2]:9.4f}")
print(f"Si-N distance: {xyz_ab[3, 2] * ANG:.3f} angstrom")
print(f"N-Si-H angle: {angle_at(xyz_ab, 3, 0, 1):.1f} deg")
print(f"Si-H free, complex: {r_free * ANG:.4f}, "
      f"{np.linalg.norm(xyz_ab[1]) * ANG:.4f} angstrom")
print(f"H-Si-H free, complex: {angle_at(xyz_a, 1, 0, 2):.1f}, "
      f"{angle_at(xyz_ab, 1, 0, 2):.1f} deg")
print(f"N-H free, complex mean: {np.linalg.norm(xyz_b[1]) * ANG:.4f}, "
      f"{nh_mean * ANG:.4f} angstrom")
print(f"H-N-H free, complex mean: {angle_at(xyz_b, 1, 0, 2):.1f}, {hnh_mean:.1f} deg")


# ---------- energy budget ----------
def budget(basis):
    """Arrays hold [RHF, MP2]; the three ghost-basis runs share integrals."""
    full = molecule(SYM_AB, xyz_ab, basis)
    eri = full.intor("int2e", aosym="s8")
    jobs = {"ab": (full, 6, eri),
            "a_gh": (molecule(SYM_AB, xyz_ab, basis, ghosts=ATOMS_B), 5, eri),
            "b_gh": (molecule(SYM_AB, xyz_ab, basis, ghosts=ATOMS_A), 1, eri),
            "a_def": (molecule(SYM_A, xyz_ab[:3], basis), 5, None),
            "b_def": (molecule(SYM_B, xyz_ab[3:], basis), 1, None),
            "a_rel": (molecule(SYM_A, xyz_a, basis), 5, None),
            "b_rel": (molecule(SYM_B, xyz_b, basis), 1, None)}
    for key in ("a_gh", "b_gh"):
        assert np.allclose(jobs[key][0].intor("int1e_ovlp"),
                           full.intor("int1e_ovlp"), atol=1e-12)
    out, fields = {}, {}
    for key, (mol, core, integrals) in jobs.items():
        fields[key] = run_rhf(mol, integrals)
        pt = mp.MP2(fields[key], frozen=core).run()
        out[key] = np.array([fields[key].e_tot, pt.e_tot])
    out["inter"] = out["ab"] - out["a_gh"] - out["b_gh"]
    for x in "ab":
        out["strain_" + x] = out[x + "_def"] - out[x + "_rel"]
        out["bsse_" + x] = out[x + "_def"] - out[x + "_gh"]
        # variational principle: extra functions cannot raise the RHF energy
        assert out["bsse_" + x][0] > -1e-8
    out["bsse"] = out["bsse_a"] + out["bsse_b"]
    out["bind"] = out["inter"] + out["strain_a"] + out["strain_b"]
    out["raw"] = out["ab"] - out["a_rel"] - out["b_rel"]
    return out, fields


small, fields = budget(GEOM_BASIS)
tzvp = budget("def2-tzvp")[0]
assert small["strain_a"][0] > 0 and small["strain_b"][0] > 0
assert tzvp["bsse"][1] < small["bsse"][1]
print("MP2/def2-TZVP total energies in hartree")
for key, name in (("ab", "complex"), ("a_gh", "SiH2 + ghost NH3"),
                  ("b_gh", "NH3 + ghost SiH2"), ("a_def", "SiH2 deformed"),
                  ("b_def", "NH3 deformed"), ("a_rel", "SiH2 relaxed"),
                  ("b_rel", "NH3 relaxed")):
    print(f"  {name:17s} {tzvp[key][1]:.6f}")
print("def2-TZVP budget in eV: RHF, MP2")
for key, name in (("inter", "CP interaction"), ("strain_a", "SiH2 deformation"),
                  ("strain_b", "NH3 deformation"), ("bsse_a", "BSSE of SiH2"),
                  ("bsse_b", "BSSE of NH3"), ("raw", "uncorrected binding"),
                  ("bind", "CP binding")):
    print(f"  {name:20s} {tzvp[key][0] * EV:8.4f} {tzvp[key][1] * EV:8.4f}")
print(f"CP binding, MP2/def2-TZVP: {tzvp['bind'][1] * HARTREE_J * sc.N_A / 1e3:.1f} kJ/mol")
print("MP2 by basis in eV: uncorrected, BSSE, CP binding")
for name, b in (("6-31G*", small), ("def2-TZVP", tzvp)):
    print(f"  {name:9s} {b['raw'][1] * EV:8.4f} {b['bsse'][1] * EV:8.4f}"
          f" {b['bind'][1] * EV:8.4f}")
print(f"CP shift, 6-31G* to TZVP: {(tzvp['bind'] - small['bind'])[1] * EV:.4f} eV")
print(f"Raw shift, 6-31G* to TZVP: {(tzvp['raw'] - small['raw'])[1] * EV:.4f} eV")


# ---------- test: ghost energy from its definition, own SCF and MP2 ----------
def attraction(mol, atoms):
    total = 0
    for k in atoms:
        with mol.with_rinv_origin(mol.atom_coord(k)):
            total = total - mol.atom_charge(k) * mol.intor("int1e_rinv")
    return total


def repulsion(mol, pairs):
    return sum(mol.atom_charge(i) * mol.atom_charge(j)
               / np.linalg.norm(mol.atom_coord(i) - mol.atom_coord(j))
               for i, j in pairs)


mf_ab = fields["ab"]
full = mf_ab.mol
nao, nocc = full.nao, 5
overlap = full.intor("int1e_ovlp")
core_h = full.intor("int1e_kin") + attraction(full, ATOMS_B)
eri4 = full.intor("int2e", aosym="s1").reshape([nao] * 4)
two_body = (2 * eri4 - eri4.transpose(0, 2, 1, 3)).reshape(nao**2, nao**2)
levels, orbitals = eigh(core_h, overlap)
density = orbitals[:, :nocc] @ orbitals[:, :nocc].T
for cycle in range(200):
    fock = core_h + (two_body @ density.ravel()).reshape(nao, nao)
    levels, orbitals = eigh(fock, overlap)
    new = orbitals[:, :nocc] @ orbitals[:, :nocc].T
    change = np.abs(new - density).max()
    density = 0.3 * density + 0.7 * new
    if change < 1e-8:
        break
fock = core_h + (two_body @ density.ravel()).reshape(nao, nao)
own_hf = np.sum(density * (core_h + fock)) + repulsion(
    full, [(i, j) for i in ATOMS_B for j in ATOMS_B if i < j])
occ, vir = orbitals[:, 1:nocc], orbitals[:, nocc:]
ovov = np.tensordot(occ, eri4, axes=(0, 0))
ovov = np.einsum("iqrs,qa->iars", ovov, vir, optimize=True)
ovov = np.einsum("iars,rj->iajs", ovov, occ, optimize=True)
ovov = np.einsum("iajs,sb->iajb", ovov, vir, optimize=True)
e_o, e_v = levels[1:nocc], levels[nocc:]
gap = (e_o[:, None, None, None] - e_v[None, :, None, None]
       + e_o[None, None, :, None] - e_v[None, None, None, :])
own_mp2 = own_hf + np.sum(ovov * (2 * ovov - ovov.transpose(0, 3, 2, 1)) / gap)
ghost_error = max(abs(own_hf - small["b_gh"][0]), abs(own_mp2 - small["b_gh"][1]))
print(f"Ghost test, largest difference: {ghost_error:.1e} hartree")
assert ghost_error < 1e-6

# ---------- test: long-range limit equals Coulomb energy of free densities ----
far = xyz_ab.copy()
far[3:, 2] += 15.0 / ANG
far_mol = molecule(SYM_AB, far, GEOM_BASIS)
far_s8 = far_mol.intor("int2e", aosym="s8")
far_ab, far_a, far_b = [
    run_rhf(molecule(SYM_AB, far, GEOM_BASIS, ghosts=g), far_s8).e_tot
    for g in ((), ATOMS_B, ATOMS_A)]
far_inter = far_ab - far_a - far_b
frag_a, frag_b = fields["a_def"], fields["b_def"]
far_bsse = abs(frag_a.e_tot - far_a) + abs(frag_b.e_tot - far_b)
na, nb = frag_a.mol.nao, frag_b.mol.nao
sh_a, sh_all = frag_a.mol.nbas, far_mol.nbas
dm_a, dm_b = frag_a.make_rdm1(), frag_b.make_rdm1()
far_eri = far_mol.intor("int2e", aosym="s1", shls_slice=(
    0, sh_a, 0, sh_a, sh_a, sh_all, sh_a, sh_all)).reshape(na * na, nb * nb)
coulomb = (repulsion(far_mol, [(i, j) for i in ATOMS_A for j in ATOMS_B])
           + np.sum(dm_a * attraction(far_mol, ATOMS_B)[:na, :na])
           + np.sum(dm_b * attraction(far_mol, ATOMS_A)[na:, na:])
           + dm_a.ravel() @ far_eri @ dm_b.ravel())
print(f"15 angstrom further out, CP and Coulomb: {far_inter * EV * 1e6:.2f}, "
      f"{coulomb * EV * 1e6:.2f} ueV")
assert far_bsse < 1e-8
# the remainder is mutual polarisation, which falls off faster with distance
assert abs(far_inter - coulomb) < 0.1 * abs(coulomb)

# ---------- acceptor orbital and direction of the electron shift ----------
s_val, s_vec = np.linalg.eigh(frag_a.mol.intor("int1e_ovlp"))
lumo = (s_vec * np.sqrt(s_val)) @ s_vec.T @ frag_a.mo_coeff[:, 8]
is_pz = np.array(["Si" in t and "pz" in t for t in frag_a.mol.ao_labels()])
pz_weight = np.sum(lumo[is_pz]**2)
dipole_gain = (mf_ab.dip_moment(verbose=0) - frag_a.dip_moment(verbose=0)
               - frag_b.dip_moment(verbose=0))[2]
print(f"Si p weight of SiH2 LUMO along Si-N: {pz_weight:.2f}")
print(f"Dipole gain on binding: {dipole_gain:.2f} D")
assert pz_weight > 0.5 and dipole_gain > 0
# residual forces this small change the energy by about 1e-6 hartree
assert np.abs(mf_ab.nuc_grad_method().kernel()).max() < 5e-4

# ---------- contact modes: rigid NH3 moving against rigid SiH2 ----------
# coordinates: shifts along x, y, z, then rotations about x, y, z
mass = full.atom_mass_list(isotope_avg=True) * AMU / sc.m_e
center_b = mass[3:] @ xyz_ab[3:] / mass[3:].sum()
dm_ab = mf_ab.make_rdm1()
h = 0.08
steps = h * np.eye(6)


def moved(d):
    xyz = xyz_ab.copy()
    turn = Rotation.from_rotvec(d[3:]).as_matrix()
    xyz[3:] = center_b + (xyz[3:] - center_b) @ turn.T + d[:3]
    return run_rhf(molecule(SYM_AB, xyz, GEOM_BASIS), dm=dm_ab)


def both_signs(d, mirror_odd):
    """E(+d) + E(-d) - 2 E(0); the mirror plane makes odd moves equal."""
    plus = moved(d).e_tot
    minus = plus if mirror_odd else moved(-d).e_tot
    return plus + minus - 2 * mf_ab.e_tot


stiff = np.zeros((6, 6))
for block, odd in (((0, 2, 4), False), ((1, 3, 5), True)):
    single = {i: both_signs(steps[i], odd) for i in block}
    for i in block:
        stiff[i, i] = single[i] / h**2
        for j in block:
            if j > i:
                joint = both_signs(steps[i] + steps[j], odd)
                stiff[i, j] = stiff[j, i] = (joint - single[i] - single[j]) / (2 * h**2)
# analytic forces and torques after a sideways shift give one row of the matrix
side = moved(steps[1])
force = side.nuc_grad_method().kernel()[3:]
arm = side.mol.atom_coords()[3:] - center_b - steps[1][:3]
torque = np.cross(arm, force).sum(axis=0)
row = np.array([force[:, 1].sum(), torque[0], torque[2]]) / h
assert np.abs(row - stiff[1, [1, 3, 5]]).max() < 0.02 * np.abs(row).max()

# remove overall translation and rotation to obtain the effective masses
root = np.sqrt(mass)[:, None]
motion = np.zeros((6, 7, 3))
for k, axis in enumerate(np.eye(3)):
    motion[k, 3:] = axis
    motion[k + 3, 3:] = np.cross(axis, xyz_ab[3:] - center_b)
weighted = np.array([(root * m).ravel() for m in motion]).T
r_cm = xyz_ab - mass @ xyz_ab / mass.sum()
rigid = [np.tile(e, (7, 1)) for e in np.eye(3)] + [np.cross(e, r_cm) for e in np.eye(3)]
rigid = np.linalg.qr(np.array([(root * m).ravel() for m in rigid]).T)[0]
relative = weighted - rigid @ (rigid.T @ weighted)
omega2 = eigh(stiff, relative.T @ relative, eigvals_only=True)
assert omega2.min() > 0
contact = np.sqrt(omega2)
to_cm = HARTREE_J / (sc.h * sc.c * 100)
print("Contact modes: " + " ".join(f"{w * to_cm:.0f}" for w in contact) + " cm^-1")
print(f"Zero-point energy of contact modes: {contact.sum() / 2 * EV:.4f} eV")


# ---------- ideal-gas free energies ----------
def wave_number(total_mass, temp):
    return np.sqrt(2 * np.pi * total_mass * sc.k * temp) / sc.h


def inertia_moments(mol):
    m = mol.atom_mass_list(isotope_avg=True) * AMU
    r = mol.atom_coords() * BOHR_M
    r = r - m @ r / m.sum()
    return np.linalg.eigvalsh(np.sum(m * np.sum(r**2, axis=1)) * np.eye(3)
                              - (r.T * m) @ r)


def rotor_sum(moments, temp):
    return np.sqrt(np.pi * np.prod(8 * np.pi**2 * moments * sc.k * temp / sc.h**2))


def oscillator_free_energy(freq, temp):
    kt = sc.k * temp / HARTREE_J
    return freq / 2 + kt * np.log1p(-np.exp(-freq / kt))


def gas_part(mol, sigma, temp, pressure):
    """Translation and rotation; sigma is the rotational symmetry number."""
    total_mass = mol.atom_mass_list(isotope_avg=True).sum() * AMU
    q_move = wave_number(total_mass, temp)**3 * sc.k * temp / pressure
    q_turn = rotor_sum(inertia_moments(mol), temp) / sigma
    return -sc.k * temp / HARTREE_J * np.log(q_move * q_turn)


mol_a, mol_b = fields["a_rel"].mol, fields["b_rel"].mol


def delta_g(temp, pressure=sc.torr):
    return (tzvp["bind"][1] + np.sum(oscillator_free_energy(contact, temp))
            + gas_part(full, 1, temp, pressure) - gas_part(mol_a, 2, temp, pressure)
            - gas_part(mol_b, 3, temp, pressure))


# explicit level sums for ammonia and the softest contact mode at 300 K
kt300 = sc.k * 300
mass_b = mol_b.atom_mass_list(isotope_avg=True).sum() * AMU
box = 1e-8
n_box = np.arange(1, 20000)
box_sum = np.exp(-(sc.h * n_box / box)**2 / (8 * mass_b * kt300)).sum()
assert abs(box_sum / (box * wave_number(mass_b, 300)) - 1) < 0.01
inertia_b = inertia_moments(mol_b)
rot_b, rot_c = sc.h**2 / (8 * np.pi**2 * inertia_b[[0, 2]])
level_sum = sum((2 * j + 1) * np.exp(-(rot_b * j * (j + 1) + (rot_c - rot_b)
                * np.arange(-j, j + 1)**2) / kt300).sum() for j in range(60))
assert abs(level_sum / rotor_sum(inertia_b, 300) - 1) < 0.03
ladder = np.exp(-(np.arange(2000) + 0.5) * contact[0] * HARTREE_J / kt300).sum()
assert np.isclose(-kt300 / HARTREE_J * np.log(ladder),
                  oscillator_free_energy(contact[0], 300), rtol=1e-8, atol=1e-12)
print(f"Delta G at 1 Torr, 300 K and 1000 K: {delta_g(300) * EV:.3f}, "
      f"{delta_g(1000) * EV:.3f} eV")
print(f"Delta G = 0 at 1 Torr: {brentq(delta_g, 100, 2500):.0f} K")

# ---------- neglected: MP2 distance, triplet state, higher correlation ----------
e_plus, e_minus = [mp.MP2(moved(s * steps[2]), frozen=6).run().e_tot for s in (1, -1)]
curvature = (e_plus + e_minus - 2 * small["ab"][1]) / h**2
slope = (e_plus - e_minus) / (2 * h)
assert curvature > 0
print(f"Uncorrected MP2 shift of Si-N distance: {-slope / curvature * ANG:.3f} angstrom")
print(f"Energy change from that shift: {-slope**2 / (2 * curvature) * EV:.4f} eV")
triplets = []
for angle in (105, 115, 125):
    mol_t = molecule(SYM_A, silylene_xyz([r_free, angle * deg / 2]), GEOM_BASIS, spin=2)
    uhf = scf.UHF(mol_t).run(conv_tol=1e-9)
    assert uhf.converged
    triplets.append(mp.MP2(uhf, frozen=5).run().e_tot)
triplet_gap = min(triplets) - small["a_rel"][1]
print(f"SiH2 triplet above singlet, MP2/6-31G* scan: {triplet_gap * EV:.2f} eV")
assert triplet_gap > 0
beyond = {}
for key, core in (("ab", 6), ("a_rel", 5), ("b_rel", 1)):
    cluster = cc.CCSD(fields[key], frozen=core).run()
    assert cluster.converged
    beyond[key] = cluster.e_tot + cluster.ccsd_t() - small[key][1]
cc_shift = beyond["ab"] - beyond["a_rel"] - beyond["b_rel"]
print(f"CCSD(T) - MP2, raw binding, 6-31G*: {cc_shift * EV:.4f} eV")
print("no test failed")
```

Running it gives:

```
1 hartree = 27.21139 eV
Complex, RHF/6-31G*: x, y, z in angstrom
  Si    0.0000    0.0000    0.0000
  H     1.0216    1.1164    0.0362
  H     1.0216   -1.1164    0.0362
  N     0.0000    0.0000    2.0919
  H     0.9284    0.0000    2.4746
  H    -0.4824    0.8106    2.4375
  H    -0.4824   -0.8106    2.4375
Si-N distance: 2.092 angstrom
N-Si-H angle: 88.6 deg
Si-H free, complex: 1.5086, 1.5137 angstrom
H-Si-H free, complex: 93.3, 95.0 deg
N-H free, complex mean: 1.0026, 1.0045 angstrom
H-N-H free, complex mean: 107.2, 108.0 deg
MP2/def2-TZVP total energies in hartree
  complex           -346.620833
  SiH2 + ghost NH3  -290.128741
  NH3 + ghost SiH2  -56.446370
  SiH2 deformed     -290.128022
  NH3 deformed      -56.443551
  SiH2 relaxed      -290.128188
  NH3 relaxed       -56.443482
def2-TZVP budget in eV: RHF, MP2
  CP interaction        -0.9928  -1.2442
  SiH2 deformation       0.0019   0.0045
  NH3 deformation        0.0002  -0.0019
  BSSE of SiH2           0.0041   0.0196
  BSSE of NH3            0.0258   0.0767
  uncorrected binding   -1.0205  -1.3378
  CP binding            -0.9906  -1.2415
CP binding, MP2/def2-TZVP: -119.8 kJ/mol
MP2 by basis in eV: uncorrected, BSSE, CP binding
  6-31G*     -1.4216   0.2678  -1.1539
  def2-TZVP  -1.3378   0.0963  -1.2415
CP shift, 6-31G* to TZVP: -0.0877 eV
Raw shift, 6-31G* to TZVP: 0.0838 eV
Ghost test, largest difference: 3.1e-09 hartree
15 angstrom further out, CP and Coulomb: -274.38, -273.68 ueV
Si p weight of SiH2 LUMO along Si-N: 1.00
Dipole gain on binding: 3.85 D
Contact modes: 164 391 588 607 910 929 cm^-1
Zero-point energy of contact modes: 0.2225 eV
Delta G at 1 Torr, 300 K and 1000 K: -0.502, 0.842 eV
Delta G = 0 at 1 Torr: 558 K
Uncorrected MP2 shift of Si-N distance: -0.019 angstrom
Energy change from that shift: -0.0012 eV
SiH2 triplet above singlet, MP2/6-31G* scan: 0.57 eV
CCSD(T) - MP2, raw binding, 6-31G*: 0.1002 eV
no test failed
```
